\section*{When Autocatalytic Initial Oxidation of Silicon Gives a Sigmoidal Uptake Curve, part 1}

(Sections cited here and not found follow in the second part.)

\section{The rate law, its curvature and its solution}

A calculation that takes its rate constants from a measured uptake curve must first decide how many constants the first oxide layer needs. If the curve is S-shaped at constant gas pressure, a single constant for reaction with vacant sites cannot describe it. If the curve bends downward from the start, it is tempting to drop the catalytic term and fit a simple exponential approach to saturation. The result derived here shows that this second decision is unsafe. In the model below, oxide already present can accelerate the reaction appreciably and still leave no inflection. A sigmoid appears when the catalytic constant exceeds the uncatalysed one, and, for a bare starting surface without loss of oxide, its absence sets an upper limit on catalysis without excluding it.

\subsection{From gas flux to coverage rate}

Let $\theta$ be the oxidized fraction of the first layer, so that $\theta=0$ is a bare surface and $\theta=1$ a full first layer. Practical units are used throughout: seconds for time, Torr for gas pressure and kelvin for temperature. Atomic units would be unnatural for a process that lasts minutes.

The supply of oxygen follows from the kinetic theory of a dilute gas. With number density $n$, molecular mass $m$ and gas temperature $T_{\rm g}$, the flux onto a surface is the integral of the velocity component $v$ towards it over the Maxwell distribution:
\begin{align}
F&=n\sqrt{\frac{m}{2\pi k_{\rm B}T_{\rm g}}}
\int_0^\infty v\,e^{-mv^2/(2k_{\rm B}T_{\rm g})}\,dv \notag\\
&=n\sqrt{\frac{m}{2\pi k_{\rm B}T_{\rm g}}}\;\frac{k_{\rm B}T_{\rm g}}{m}
=\frac{P}{\sqrt{2\pi m k_{\rm B}T_{\rm g}}}.
\label{eq:flux}
\end{align}
The last form uses the ideal-gas law $n=P/(k_{\rm B}T_{\rm g})$. The temperature here is that of the gas, which may differ greatly from that of the heated wafer.

The full first layer is taken to hold two oxygen atoms per surface silicon atom. With $N_{\rm Si}$ surface silicon atoms per unit area, the oxygen content is $2N_{\rm Si}\theta$. Each O$_2$ molecule that reacts delivers two atoms. If an arriving molecule reacts with probability $S(\theta)$, conservation of oxygen gives
\begin{equation}
2N_{\rm Si}\frac{d\theta}{dt}=2F\,S(\theta),
\qquad\text{so}\qquad
\frac{d\theta}{dt}=\frac{F}{N_{\rm Si}}\,S(\theta).
\label{eq:balance}
\end{equation}

The model for $S$ has two parts. A molecule must meet a vacant site, which gives the factor $1-\theta$. At a vacant site it reacts with probability $s_0$ if no oxide helps, and this probability is raised by $s_1\theta$ when oxide is present. Hence $S=(s_0+s_1\theta)(1-\theta)$. The use of the average coverage $\theta$ in the catalytic term is a mean-field assumption: each vacant site is supposed to feel the same amount of oxide, wherever that oxide lies. With
\begin{equation}
k_0=\frac{s_0F}{N_{\rm Si}},\qquad k_1=\frac{s_1F}{N_{\rm Si}},
\label{eq:constants}
\end{equation}
equation \eqref{eq:balance} becomes
\begin{equation}
\frac{d\theta}{dt}=f(\theta)=(k_0+k_1\theta)(1-\theta),
\qquad \theta(0)=0.
\label{eq:law}
\end{equation}
Pressure and surface temperature are held constant, so $k_0$ and $k_1$ are constants. It is assumed that $k_0>0$ and that
\begin{equation}
K=k_0+k_1>0 .
\label{eq:K}
\end{equation}
This admits negative $k_1$, for which existing oxide hinders further reaction, as long as the reaction does not stop before the layer is full.

\subsection{The condition for an inflection}

The factor $k_0+k_1\theta$ is linear in $\theta$. It equals $k_0$ at $\theta=0$ and $K$ at $\theta=1$, both positive, and is therefore positive everywhere between. Since $1-\theta$ is also positive below full coverage, $f(\theta)>0$ for $0\le\theta<1$. The coverage rises without interruption. It is bounded by 1, and the limit of a rising bounded solution must be a zero of $f$, so it tends to 1. Each coverage between 0 and 1 is thus passed once, and a statement about coverage can be turned into one about time.

The curvature follows from the chain rule:
\begin{equation}
\frac{d^2\theta}{dt^2}=\frac{df}{d\theta}\,\frac{d\theta}{dt}
=f'(\theta)\,f(\theta).
\label{eq:curvature}
\end{equation}
Because $f>0$, the curvature has the sign of $f'$. The product rule applied to \eqref{eq:law} gives
\begin{align}
f'(\theta)&=k_1(1-\theta)-(k_0+k_1\theta)\notag\\
&=k_1-k_0-2k_1\theta .
\label{eq:slope}
\end{align}
This is again a linear function, with end values
\begin{equation}
f'(0)=k_1-k_0,\qquad f'(1)=-k_1-k_0=-K<0 .
\label{eq:ends}
\end{equation}
A linear function that is negative at $\theta=1$ changes sign inside the interval if and only if it is positive at $\theta=0$. The curve is called sigmoidal when its rate first rises and then falls, with an inflection at some $t>0$. Therefore
\begin{equation}
\text{the uptake is sigmoidal}\iff k_1>k_0,
\qquad
\theta^*=\frac{k_1-k_0}{2k_1},
\label{eq:criterion}
\end{equation}
where $\theta^*$ solves $f'(\theta^*)=0$. Writing $\theta^*=\tfrac12(1-k_0/k_1)$ shows that the inflection lies between 0 and $\tfrac12$.

The condition has a direct meaning. Dividing \eqref{eq:slope} by $f$ gives the relative change of the rate per unit coverage,
\begin{equation}
\frac{f'}{f}=\frac{k_1}{k_0+k_1\theta}-\frac{1}{1-\theta}.
\label{eq:relative}
\end{equation}
The first term is the gain in reactivity of the remaining sites, the second the loss of sites. On a bare surface the gain is $k_1/k_0$ and the loss is 1. Catalysis must win this first comparison, because the gain does not increase with coverage while the loss does.

The other cases differ in instructive ways. For $k_1=k_0$ the zero of $f'$ sits at $\theta=0$. The curve starts with zero curvature and bends downward at every later time, so it has no inflection at $t>0$. For $0\le k_1<k_0$ it bends downward from the start although catalysis may be present. For $-k_0<k_1<0$ the formula for $\theta^*$ returns $(k_0+|k_1|)/(2|k_1|)$, which exceeds 1 and is never reached.

The starting coverage matters too. A surface that already carries oxide, $\theta(0)=\theta_0$, follows the same law from a later point. For $k_1>0$ its curve has an inflection if and only if $\theta_0<\theta^*$; for $k_1\le0$ it has none. A contaminated surface can therefore hide strong autocatalysis.

\subsection{The uptake curve in closed form}

To find when the inflection occurs, the rate law must be integrated. Separation of variables calls for the reciprocal of $f$, which splits into partial fractions:
\begin{equation}
\frac{1}{(k_0+k_1\theta)(1-\theta)}
=\frac1K\left[\frac{k_1}{k_0+k_1\theta}+\frac{1}{1-\theta}\right].
\label{eq:fractions}
\end{equation}
On a common denominator the bracket has the numerator $k_1(1-\theta)+k_0+k_1\theta=K$, which confirms the identity. Integration from $\theta=0$ at $t=0$ gives
\begin{equation}
\ln\frac{k_0+k_1\theta}{k_0(1-\theta)}=Kt .
\label{eq:implicit}
\end{equation}
The plus sign in front of $1/(1-\theta)$ produces $-\ln(1-\theta)$, which puts $1-\theta$ in the denominator. Exponentiating and collecting the terms in $\theta$,
\begin{align}
k_0+k_1\theta&=k_0(1-\theta)e^{Kt},\notag\\
\theta\left(k_1+k_0e^{Kt}\right)&=k_0\left(e^{Kt}-1\right),\notag\\
\theta(t)&=\frac{k_0\left(1-e^{-Kt}\right)}{k_0+k_1e^{-Kt}} .
\label{eq:solution}
\end{align}
The last line follows on multiplying numerator and denominator by $e^{-Kt}$.

Three limits can be read off. For $k_1=0$ the solution is $1-e^{-k_0t}$, the Langmuir form. For $k_1=k_0$, where $K=2k_0$, it is
\begin{equation}
\theta=\frac{1-e^{-2k_0t}}{1+e^{-2k_0t}}=\tanh(k_0t),
\label{eq:border}
\end{equation}
the border between the two kinds of curve. At late times, for any allowed $k_1$,
\begin{equation}
1-\theta=\frac{K e^{-Kt}}{k_0+k_1e^{-Kt}}\;\simeq\;\frac{K}{k_0}\,e^{-Kt}.
\label{eq:tail}
\end{equation}
The tail decays with the sum of the two constants. An exponential fitted close enough to saturation therefore gives $K$ and not $k_0$.

The two factors of $f$ take simple values at the inflection:
\begin{align}
k_0+k_1\theta^*&=k_0+\frac{k_1-k_0}{2}=\frac K2,\notag\\
1-\theta^*&=\frac{2k_1-k_1+k_0}{2k_1}=\frac{K}{2k_1}.
\label{eq:factors}
\end{align}
Their ratio is $k_1$, so \eqref{eq:implicit} gives the time of the inflection, and their product gives the greatest coverage rate:
\begin{equation}
t^*=\frac{1}{K}\ln\frac{k_1}{k_0},\qquad
f(\theta^*)=\frac{K^2}{4k_1}.
\label{eq:peak}
\end{equation}
As $k_0\to0$ at fixed $k_1$, the inflection coverage tends to $\tfrac12$ but $t^*$ grows without bound. With $k_0=0$ a bare surface stays bare, since there is no oxide to catalyse the first reaction.

For every $k_1>0$ the solution can also be centred on $t^*$, which is negative if $k_1<k_0$. Let $u=K(t-t^*)$. Since $e^{Kt^*}=k_1/k_0$, one has $k_0e^{Kt}=k_1e^u$, and \eqref{eq:solution} becomes
\begin{equation}
\theta=\frac{k_1e^u-k_0}{k_1(1+e^u)}
=\frac{e^u}{1+e^u}-\frac{k_0}{k_1}\,\frac{1}{1+e^u}.
\label{eq:shifted}
\end{equation}
The two fractions are $\tfrac12[1+\tanh(u/2)]$ and $\tfrac12[1-\tanh(u/2)]$. Inserting them gives
\begin{equation}
\theta(t)=\theta^*+\frac{K}{2k_1}\tanh\frac{K(t-t^*)}{2}.
\label{eq:tanh}
\end{equation}
Each curve with $k_1>0$ is thus a piece of a logistic curve that runs from $-k_0/k_1$ to 1. The experiment starts where this curve crosses zero coverage. If $k_1>k_0$, its midpoint still lies ahead. If $k_1<k_0$, the midpoint lies before the start, and the part that is seen bends downward throughout.

\subsection{What a measured curve can reveal}

Let $r=k_1/k_0$. The ratio of the peak rate to the initial rate $f(0)=k_0$ follows from \eqref{eq:peak}:
\begin{equation}
\rho=\frac{K^2}{4k_0k_1}=\frac{(1+r)^2}{4r}=1+\frac{(r-1)^2}{4r}\qquad(r>1).
\label{eq:contrast}
\end{equation}
The excess over 1 is quadratic in $r-1$. For $r=1.2$ the rate rises by 0.83\% before it falls, and for $r=2$ by 12.5\%. The mathematical threshold $r=1$ is therefore not a threshold of visibility. A noisy curve may look concave although $k_1$ is somewhat larger than $k_0$.

The inflection coverage determines $r$ through \eqref{eq:criterion}, and the rate ratio does so through the root $r>1$ of $(1+r)^2=4\rho r$:
\begin{equation}
r=\frac{1}{1-2\theta^*},\qquad
r=2\rho-1+2\sqrt{\rho(\rho-1)} .
\label{eq:inverse}
\end{equation}
The two routes respond differently to errors. Differentiation of the first gives $dr=2r^2\,d\theta^*$. For the second, the logarithm of \eqref{eq:contrast} gives $d\ln\rho/d\ln r=2r/(1+r)-1=(r-1)/(r+1)$. Hence
\begin{equation}
\frac{dr}{r}=2r\,d\theta^*,\qquad
\frac{dr}{r}=\frac{r+1}{r-1}\,\frac{d\rho}{\rho}.
\label{eq:errors}
\end{equation}
For strong catalysis the inflection coverage crowds towards $\tfrac12$ and becomes a poor measure of $r$. For a given relative error, the rate ratio keeps its sensitivity there, but loses it near $r=1$. That relative error can itself grow with $r$, because the initial rate becomes a small part of the peak rate.

A concave curve needs another route. Dividing \eqref{eq:law} by the vacant fraction gives
\begin{equation}
\frac{1}{1-\theta}\frac{d\theta}{dt}=k_0+k_1\theta .
\label{eq:line}
\end{equation}
Plotted against coverage, the rate per vacant site is a straight line with intercept $k_0$ and slope $k_1$, on either side of the threshold. Within this model, a zero slope shows the absence of catalysis; a missing inflection does not. The plot requires a reliable value for the full layer, because an error in that value enters $1-\theta$ most strongly near saturation.

\section{A silicon example and the limits of the criterion}

The quantities carried over from the first half are the oxidized fraction $\theta$ of the first layer, the uncatalysed constant $k_0$, the catalytic constant $k_1$, their sum $K$ and their ratio $r=k_1/k_0$. The law is $d\theta/dt=f(\theta)=(k_0+k_1\theta)(1-\theta)$ from a bare surface. Its slope is $f'=k_1-k_0-2k_1\theta$, and an inflection exists if and only if $k_1>k_0$. It lies at $\theta^*=(k_1-k_0)/(2k_1)$ and $t^*=\ln(k_1/k_0)/K$, where the rate is $K^2/(4k_1)$.

\subsection{Slow oxidation of Si(001)}

Consider Si(001) at 873 K in $1.0\times10^{-7}$ Torr of O$_2$, with the gas at 300 K. The reaction probabilities are the round model values $s_0=0.01$ and $s_1=0.10$. Equation \eqref{eq:flux} gives $F=3.585\times10^{13}$ cm$^{-2}$s$^{-1}$. The (001) face has two atoms per square of side $a=0.543$ nm, so that
\begin{equation}
N_{\rm Si}=\frac{2}{(0.543\times10^{-7}\ {\rm cm})^2}
=6.783\times10^{14}\ {\rm cm}^{-2}.
\label{eq:sites}
\end{equation}
The rate constants follow from \eqref{eq:constants}:
\begin{align}
k_0&=\frac{0.01\times3.585\times10^{13}}{6.783\times10^{14}}\ {\rm s}^{-1}
=5.29\times10^{-4}\ {\rm s}^{-1},\notag\\
k_1&=10\,k_0=5.29\times10^{-3}\ {\rm s}^{-1},\qquad
K=5.81\times10^{-3}\ {\rm s}^{-1}.
\label{eq:numbers}
\end{align}
The inflection is at
\begin{equation}
\theta^*=\frac{10-1}{2\times10}=0.45,\qquad
t^*=\frac{\ln 10}{5.81\times10^{-3}\ {\rm s}^{-1}}=396\ {\rm s},
\label{eq:example}
\end{equation}
after a dose of $3.96\times10^{-5}$ Torr\,s. The peak rate is $1.60\times10^{-3}$ s$^{-1}$, about three times the initial rate. The reaction probability there is 0.030, well below its upper limit of 1. The full layer contains one SiO$_2$ unit per surface silicon atom. At an oxide density of 2.2 g/cm$^3$ this amounts to 0.31 nm.

The coverage develops as follows, beside the case $k_1=0$ at the same $k_0$:
\begin{center}
\begin{tabular}{rcc}
$t$ (s) & $\theta$ & $\theta$ for $k_1=0$\\
100 & 0.067 & 0.051\\
200 & 0.167 & 0.100\\
400 & 0.456 & 0.191\\
600 & 0.743 & 0.272\\
800 & 0.904 & 0.345\\
1000 & 0.968 & 0.411
\end{tabular}
\end{center}
In successive intervals of 200 s the catalysed coverage grows by 0.17, 0.29, 0.29 and 0.16. The near symmetry of these increments follows from \eqref{eq:tanh}, which is odd about $t^*$, here close to 400 s. Without catalysis the increments fall from the start.

The criterion was tested by stepwise integration of the rate law. For $r=-0.5$, 0, 0.5 and 1 the curvature did not change sign. For $r=1.2$, 3 and 10 it changed once, at the predicted coverage to within $10^{-4}$. With the constants of the example, a starting coverage of 0.3 left one inflection and a starting coverage of 0.5 left none, as the condition $\theta_0<\theta^*$ requires.

The example also shows how delicate the inverse problem is. Suppose that the scale of coverage is 5\% too high, so that the inflection is read at $0.4725$ instead of 0.45. Equation \eqref{eq:inverse} then returns $r=1/(1-0.945)=18$ instead of 10. By \eqref{eq:errors}, an error of 5\% in the rate ratio would change $r$ by about $(11/9)\times5\%=6\%$. An error of the coverage scale multiplies both rates alike and cancels in their ratio, so the rate ratio is the better source when the scale is in doubt. It still requires an accurate initial rate, which is hard to obtain from noisy data when catalysis is strong.

For a bare starting surface without loss of oxide, the mean-field model gives a sigmoidal uptake if and only if $k_1>k_0$, and in the silicon example the inflection comes at a coverage of 0.45 after 396 s. It remains to see how SiO desorption, second-layer growth, gradual gas admission and clustering of the oxide change this result, and how the model relates to real silicon surfaces.
